## How much gate leakage can a pull-up transistor carry after breakdown?

My memory cell runs at 0.9 V. One gate on the node that stores the "1" has broken down and now leaks to ground, so the minimum-size p-channel pull-up has to supply that leakage continuously. The node must stay above the input-high level $V_h$ of the stage it feeds. How large may the leakage be, at which voltage should I compare it with the transistor current, and how does a threshold shift from ageing change the answer?

---

## Answer

Compare the two currents at $V_h$. For a square-law driver whose gate is at ground, the node stays above $V_h$ if

$$I_\text{leak}(V_h)<I_\text{max}=K\left[(V_{dd}-V_t)(V_{dd}-V_h)-\tfrac12(V_{dd}-V_h)^2\right].$$

Here $V_t>0$ is the magnitude of the p-channel threshold, $K$ is the gain factor in A/V², and $V_t\le V_h<V_{dd}$. All node voltages are measured from ground. Currents count as positive when they flow from the supply into the node, or from the node through the broken gate to ground.

The six problems below build this result and then put numbers into it.

### Problem 1: The current of the driver

A p-channel transistor has its source at $V_{dd}$, its gate at ground and its drain at the node voltage $V$. The channel has width $W$, length $L$, hole mobility $\mu$ and gate capacitance per area $C$. The threshold is the same all along the channel, the current is pure drift, and the driver's own gate carries no current. Find the current for $V_t\le V\le V_{dd}$.

**Solution.** Let $u(x)$ be the voltage drop along the channel from the source to position $x$. The channel potential there is $V_{dd}-u$, and the gate is at ground, so the gate-to-channel voltage has magnitude $V_{dd}-u$. The part above threshold is balanced by mobile holes, with charge per area

$$Q(x)=C\,(V_{dd}-V_t-u).$$

The holes drift at speed $\mu\,du/dx$, so the current is

$$I=W\mu C\,(V_{dd}-V_t-u)\frac{du}{dx}.$$

In the steady state $I$ is the same at every $x$. Integrate over the length, with $u$ running from 0 at the source to $V_{dd}-V$ at the drain:

$$IL=W\mu C\int_0^{V_{dd}-V}(V_{dd}-V_t-u)\,du.$$

With $K=\mu C W/L$ this gives

$$I_p(V)=K\left[(V_{dd}-V_t)(V_{dd}-V)-\tfrac12(V_{dd}-V)^2\right].$$

The hole charge must not become negative at the drain. That requires $V_{dd}-V\le V_{dd}-V_t$, which is the condition $V\ge V_t$.

### Problem 2: How the current depends on the node voltage

Show that $I_p$ falls strictly as $V$ rises from $V_t$ to $V_{dd}$. Express the current at $V_h$ as a fraction of the largest current on this interval.

**Solution.** Differentiate the result of Problem 1:

$$\frac{dI_p}{dV}=K\left[-(V_{dd}-V_t)+(V_{dd}-V)\right]=-K(V-V_t).$$

The derivative is zero at $V=V_t$ and negative above it, so $I_p$ falls strictly on the interval. Completing the square gives a second form of the same current:

$$I_p(V)=\frac K2\left[(V_{dd}-V_t)^2-(V-V_t)^2\right].$$

The largest value, at $V=V_t$, is the saturation current

$$I_\text{sat}=\frac K2(V_{dd}-V_t)^2.$$

The fraction available at the input-high level is therefore

$$\frac{I_p(V_h)}{I_\text{sat}}=1-\left(\frac{V_h-V_t}{V_{dd}-V_t}\right)^2.$$

For $V_h>V_t$ this is less than 1. Using the saturation current as the leakage limit would overstate what the driver can carry at $V_h$.

### Problem 3: The holding condition

The node has a fixed capacitance $C_n>0$ to constant potentials and starts at $V_{dd}$. The broken gate draws $I_\text{leak}(V)$ to ground. This current is continuous, does not decrease with $V$, and is positive at $V_{dd}$. The driver's gate stays at ground, and no other current enters or leaves the node. Show that the node settles above $V_h$ if and only if $I_\text{leak}(V_h)<I_p(V_h)$.

**Solution.** Charge conservation at the node reads

$$C_n\frac{dV}{dt}=F(V),\qquad F(V)=I_p(V)-I_\text{leak}(V).$$

On $[V_h,V_{dd}]$ the first term of $F$ falls strictly, by Problem 2, and the second term does not decrease before it is subtracted. So $F$ falls strictly. At the upper end $I_p(V_{dd})=0$, hence $F(V_{dd})<0$ and the node begins to fall.

*Leakage below the limit.* If $I_\text{leak}(V_h)<I_p(V_h)$, then $F(V_h)>0$. A continuous, strictly falling function that changes sign has one zero, so there is one voltage $V^*$ with $V_h<V^*<V_{dd}$ and $F(V^*)=0$. Above $V^*$ the node falls, and below it the node rises. The node settles at $V^*$.

*Leakage at or above the limit.* If $I_\text{leak}(V_h)\ge I_p(V_h)$, then $F(V_h)\le0$, and $F<0$ at every voltage between $V_h$ and $V_{dd}$. There is no resting point above $V_h$, so the node cannot settle there.

The largest tolerated leakage is thus bounded by $I_\text{max}=I_p(V_h)$, the formula at the top.

The "if" part needs less than the stated premises. When $F(V_h)>0$, the node voltage rises whenever it is at $V_h$, so it cannot pass downwards through that level, even if the leakage is not a monotonic function of voltage.

### Problem 4: Two leakage laws

(a) The broken gate behaves as a resistance $R$ to ground. Find the smallest tolerated $R$ and the voltage at which the node settles.

(b) The leakage follows $I_\text{leak}(V)=I_D\,(V/V_{dd})^p$ with $p>0$, where $I_D$ is the leakage measured with the full supply voltage across the gate. Find the bound on $I_D$.

**Solution.** (a) The leakage at $V_h$ is $V_h/R$. Problem 3 then requires

$$R>R_\text{min}=\frac{V_h}{I_\text{max}}.$$

For the settled voltage, equate $V/R$ with the second form of $I_p$ and multiply by $2/K$. With $G=V_{dd}-V_t$ and $r=1/(RK)$, which is a voltage,

$$G^2-(V-V_t)^2=2rV.$$

Collecting powers of $V$ gives

$$V^2-2(V_t-r)V+V_t^2-G^2=0.$$

The root with $V\ge V_t$ takes the plus sign:

$$V^*=V_t-r+\sqrt{G^2-2V_tr+r^2}.$$

It lies at or above $V_t$ when the square root is at least $r$, that is, when $G^2\ge2V_tr$. In terms of currents this says $V_t/R\le I_\text{sat}$: the resistor must not draw more than the saturation current at $V=V_t$.

(b) The leakage at $V_h$ is $I_D(V_h/V_{dd})^p$. Setting this below $I_\text{max}$ gives

$$I_D<I_\text{max}\left(\frac{V_{dd}}{V_h}\right)^p.$$

Since $V_{dd}>V_h$, the bound on $I_D$ rises with $p$. A leakage measured at $V_{dd}$ therefore has to be converted to its value at $V_h$ before it is compared with $I_\text{max}$. For $p=1$ the bound agrees with part (a), because then $I_D=V_{dd}/R$.

### Problem 5: Is the driver's gate at ground in a memory cell?

A cell consists of two cross-coupled inverters. Node A stores the "1" and node B stores the "0". The driver pulls A up and has its gate on B. The broken gate belongs to the n-channel transistor that pulls B down, and its leakage path runs from A to the grounded source of that transistor.

The access transistors carry no current, and the node capacitances go to constant potentials. Both pull-ups have threshold magnitude $V_t$, the n-channel thresholds are positive, and a transistor below threshold carries no current. B starts at ground. Find a condition on $V_h$ under which Problem 3 applies to node A for as long as A is above $V_h$.

**Solution.** Problem 3 needs two things: B must stay at ground, and the n-channel transistor that pulls A down must be off.

The pull-up on B has its source at $V_{dd}$ and its gate on A. Its gate-to-source voltage has magnitude $V_{dd}-V_A$, so it is off when $V_{dd}-V_A\le V_t$. This holds for every $V_A\ge V_h$ if

$$V_h\ge V_{dd}-V_t.$$

With that pull-up off, nothing charges B. The pull-down on B connects it to ground, where it already is, so B stays there.

The n-channel transistor that pulls A down has its gate on B. With B at ground and a positive threshold, it is off. The currents at A are then those of the driver and the broken gate, as Problem 3 assumes.

The condition is sufficient. If $V_h$ is lower, the voltage of B at $V_A=V_h$ has to be found as well, because a positive voltage on B reduces the driver's overdrive.

### Problem 6: The minimum-size pull-up at 0.9 V

Apply the result to a model cell with these assumed parameters:

| Assumed parameter | Value |
|---|---|
| Threshold magnitude $V_t$ | 0.3 V |
| Input-high level $V_h$ | 0.65 V |
| Channel width $W$ | 50 nm |
| Channel length $L$ | 50 nm |
| Hole mobility $\mu$ | 60 cm²/(V s) |
| Gate capacitance per area $C$ | 0.02 F/m² |

(a) Find the tolerated leakage and the smallest tolerated resistance.

(b) Decide whether assumed breakdown resistances of 100 kΩ and 40 kΩ are acceptable.

(c) Find the bound on the leakage measured at the full supply voltage, for a resistive path and for a power law with assumed exponent $p=$ 4.

(d) Ageing raises the driver's threshold magnitude by an assumed 0.05 V, with everything else unchanged. Find the new limit.

**Solution.** First check the premises. The level $V_h$ lies above $V_t$, so the current formula of Problem 1 applies. The difference $V_{dd}-V_t$ is 0.600 V, which is below $V_h$, so Problem 5 puts the driver's gate at ground.

**(a)** The gain factor is $K=\mu CW/L=$ 120 µA/V². The voltage drop across the driver at the limit is $V_{dd}-V_h=$ 0.250 V. Inserting both gives

$I_\text{max}=$ **14.2 µA**.

The saturation current is 21.6 µA, so the driver can deliver a fraction 0.660 of it at $V_h$. The smallest tolerated resistance is $R_\text{min}=V_h/I_\text{max}=$ 45.6 kΩ.

**(b)** The settled voltages follow from Problem 4(a):

| Resistance | Settled voltage of A | Above $V_h$? |
|---|---|---|
| 100 kΩ | 0.780 V | yes |
| 40 kΩ | 0.619 V | no |

The first resistance is acceptable and the second is not. In the second case the settled voltage still lies above $V_{dd}-V_t$, so the pull-up on B remains off and B remains at ground. The model cell keeps its bit, but node A misses the required level.

**(c)** For a resistive path the bound at the supply voltage is $I_\text{max}V_{dd}/V_h=$ 19.7 µA. For the power law it is 52.4 µA.

The second value exceeds the driver's saturation current, yet it is consistent with holding the node. The driver never has to supply it, because the node settles below $V_{dd}$, where the leakage is smaller. At $V_h$ both bounds correspond to the same current, $I_\text{max}$.

**(d)** The formula for $I_\text{max}$ is linear in $V_t$. A shift $\Delta V_t$ of the driver's threshold therefore lowers the limit by

$$\Delta I=K(V_{dd}-V_h)\,\Delta V_t,$$

as long as the shifted threshold magnitude does not exceed $V_h$. Here the loss is 1.50 µA, which leaves a limit of 12.8 µA. The smallest tolerated resistance rises to 51.0 kΩ.

A broken gate with a resistance between 45.6 kΩ and 51.0 kΩ is thus acceptable with the fresh driver and unacceptable with the aged one, even though the breakdown path itself has not changed.